# Why phosphorus dopes hydrogenated amorphous silicon inefficiently: a mass-action model

## Definitions and the claim

Hydrogenated amorphous silicon, a-Si:H, holds a density $N_P$ of phosphorus atoms in the solid. Most are bonded to three neighbours and are neutral (P$_3$). A density $N_4$ is bonded to four neighbours and positively charged (P$_4^+$); these are the active donors. Silicon is normally fourfold (Si$_4$, site density $N_0$). A threefold silicon atom is a dangling bond, and its negative form D$^-$ has density $N_D$. The remaining donor electrons, of density $n$, occupy conduction-tail and band states. The model leaves out neutral fourfold phosphorus, in which P$_4^+$ has bound an electron.

Energies are in eV from the conduction mobility edge, densities in cm$^{-3}$. The Fermi level is $\mu$, Boltzmann's constant is $k$, and $T$ is the freeze-in temperature: the network is taken to be in equilibrium down to $T$, with $N_4$ and $N_D$ fixed on further cooling.

The claim is that $N_4\propto N_P^{1/2}$, so the fourfold fraction $f=N_4/N_P$ falls as $N_P^{-1/2}$. It holds for $f\ll1$, one effective formation energy per species, Boltzmann statistics, no interaction between charges and no fixed defects. The donor density must be kept apart from the carrier density $n$, which is much smaller here.

## Why the two defects form together

Phosphorus has five valence electrons. In P$_3$ three enter bonds and two form a lone pair. A fourth bond uses four electrons in all and leaves one over; giving it away produces P$_4^+$. A threefold silicon atom has three electrons in bonds and one unpaired. With the extra electron it has a lone pair, as P$_3$ has. Hence

$$\mathrm{P_3+Si_4\rightleftharpoons P_4^+ + D^-}$$

conserves charge and the number of bonds, and leaves no electron unpaired.

The reaction can be divided into two halves that exchange hydrogen and an electron:

$$\mathrm{P_3+Si{-}H\rightleftharpoons P_4^+ + H+e^-},$$
$$\mathrm{Si{-}Si+H+e^-\rightleftharpoons Si{-}H+D^-}.$$

Hydrogen cancels in the sum. In each half it is assumed to be exchanged with a reservoir of fixed chemical potential, which is absorbed in the formation energies. The reservoir also balances the bonds when $N_4\neq N_D$.

## Mass action

Let $E_P$ be the cost of the first half with the electron placed at the mobility edge. Moving the electron to the Fermi level changes the cost to $E_P+\mu$. Let $E_D$ be the cost of the second half with the electron taken from the edge; taken from the Fermi level, it costs $E_D-\mu$. Both charged centres have only paired electrons, so no spin factor enters. The Boltzmann ratios of the two states of each site are

$$\frac{N_4}{N_P-N_4}=e^{-(E_P+\mu)/kT},\qquad \frac{N_D}{N_0-N_D}=e^{-(E_D-\mu)/kT}.$$

On multiplication the Fermi level cancels:

$$N_4N_D=K(N_P-N_4)(N_0-N_D),\qquad K=e^{-(E_P+E_D)/kT}.$$

Suppose first that every donor electron sits in a dangling bond, $N_D=N_4$. With $N_4\ll N_P$ and $N_D\ll N_0$,

$$N_4=\sqrt{KN_0N_P}.$$

The square root arises because each event creates two partners, and the reverse reaction needs both. Its rate of occurrence is weighted by $N_4N_D=N_4^2$, while the supply grows as $N_P$.

The same law follows without a Fermi level. For $M_P$ phosphorus and $M_0$ silicon sites, the weight of $j$ pairs is $W(j)=\binom{M_P}{j}\binom{M_0}{j}K^j$. Since

$$\frac{W(j+1)}{W(j)}=K\frac{(M_P-j)(M_0-j)}{(j+1)^2},$$

setting the ratio to one at large $j$ gives the mass-action law at the most probable $j$.

Depletion of P$_3$ corrects the exponent. Keeping $N_P-N_4$ gives $2\ln N_4=\ln(KN_0)+\ln(N_P-N_4)$. With $s=d\ln N_4/d\ln N_P$, differentiation yields

$$2s=\frac{N_P-sN_4}{N_P-N_4}=\frac{1-sf}{1-f}.$$

Multiplying by $1-f$ and collecting $s$ gives $s(2-f)=1$, or $s=1/(2-f)$. The exponent is $1/2$ for small $f$ and tends to 1 when nearly all phosphorus is fourfold, which requires $N_P\ll KN_0$.

## The electrons that remain

Take a density of states $g_ce^{E/w_c}$ below the edge and $g_c$ above it. For $kT>w_c$, Boltzmann occupation gives

$$n=g_ce^{\mu/kT}\left[\int_{-\infty}^{0}e^{E(1/w_c-1/kT)}dE+\int_0^\infty e^{-E/kT}dE\right].$$

The integrals are $kTw_c/(kT-w_c)$ and $kT$, with sum $(kT)^2/(kT-w_c)$. Therefore

$$n=cx,\qquad c=g_c\frac{(kT)^2}{kT-w_c},\qquad x=e^{\mu/kT}.$$

For few charged defects, the half reactions become $N_4=a/x$ and $N_D=bx$, with $a=N_Pe^{-E_P/kT}$ and $b=N_0e^{-E_D/kT}$. Neutrality, $N_4=N_D+n$, reads $a/x=(b+c)x$. Thus $x=\sqrt{a/(b+c)}$ and

$$N_4=\sqrt{a(b+c)},\qquad \frac{n}{N_4}=\frac{c}{b+c}.$$

Since $a\propto N_P$, donors, dangling bonds and carriers all follow the square root, in fixed proportion.

Now remove the dangling-bond channel by setting $b=0$, with $N_P$, $T$, $E_P$ and the tail held fixed. The new densities are $N_4'=n'=\sqrt{ac}$, so that

$$\frac{N_4}{N_4'}=\frac{n'}{n}=\sqrt{1+\frac bc}.$$

Dangling bonds therefore raise the number of donors while lowering the number of carriers. The silicon sites that can become D$^-$ give the electrons more places to go, which pulls $\mu$ down and makes P$_4^+$ cheaper to form. When $b>c$, as in the example below, they also keep most of the electrons. There $b$ is large because the sites are many, although D$^-$ costs 0.10 eV more than an electron at the edge. The square root survives their removal while $kT$ stays clearly above $w_c$, because tail electrons can also be the partners; at 400 K the exponent for the example below is 0.498 with $w_c=0.025$ eV but 0.474 with $w_c=0.035$ eV. The exponent alone is thus no proof of dangling bonds.

## A film with numbers

Consider a 100 nm film with uniform $N_P=10^{19}$ cm$^{-3}$, a dose of $10^{14}$ cm$^{-2}$. Round model parameters are $T=400$ K ($kT=0.03447$ eV), $E_P=0.44$ eV, $E_D=0.10$ eV, $N_0=5\times10^{22}$ cm$^{-3}$, $g_c=2\times10^{21}$ cm$^{-3}$ eV$^{-1}$ and $w_c=0.025$ eV. Then $K=1.571\times10^{-7}$, and the pair law gives

$$N_4=\sqrt{(1.571\times10^{-7})(5\times10^{22})(10^{19})}=2.80\times10^{17}\ \mathrm{cm^{-3}}.$$

Summing the canonical weights for $M_P=10^5$ and $M_0=5\times10^8$ gives $2.76\times10^{17}$ cm$^{-3}$. The difference of 1.4% is the depletion factor $\sqrt{1-f}$.

With tail electrons, $a=2.859\times10^{13}$, $b=2.748\times10^{21}$ and $c=2.509\times10^{20}$ cm$^{-3}$. The closed form gives $N_4=2.93\times10^{17}$ cm$^{-3}$ and $n/N_4=8.4\%$. Solving neutrality with Fermi statistics and depletion gives $N_4=2.88\times10^{17}$, $N_D=2.65\times10^{17}$ and $n=2.35\times10^{16}$ cm$^{-3}$. The carrier yield is a product of two fractions:

$$\frac n{N_P}=\frac{N_4}{N_P}\frac n{N_4}=0.0288\times0.0815=0.235\%.$$

Without dangling bonds, $n$ would be $8.2\times10^{16}$ cm$^{-3}$, 3.5 times larger, and $N_4$ 3.5 times smaller; the closed form gives 3.46. The yield would still be only 0.82%. In this model the cost of the fourth bond accounts for most of the inefficiency, and compensation by D$^-$ deepens it.

The full solution at four phosphorus contents is:

| $N_P$ (cm$^{-3}$) | $N_4$ (cm$^{-3}$) | $N_4/N_P$ (%) | exponent of $N_4$ |
|---|---|---|---|
| $10^{17}$ | $2.53\times10^{16}$ | 25.3 | 0.572 |
| $10^{18}$ | $8.84\times10^{16}$ | 8.8 | 0.523 |
| $10^{19}$ | $2.88\times10^{17}$ | 2.9 | 0.507 |
| $10^{20}$ | $9.20\times10^{17}$ | 0.92 | 0.502 |

The exponents agree with $1/(2-f)$: for the first row, $1/(2-0.253)=0.572$.

On cooling to 300 K, $n$ is conserved if D$^-$ keeps its electrons and P$_4^+$ binds none. The second condition weakens as the donor level deepens: a level 0.10 eV below the edge would bind about 5% of $n$, and one at 0.15 eV about 27%. Binding is neglected here. The Fermi level then lies 0.257 eV below the edge, and $2.5\times10^{15}$ cm$^{-3}$ electrons, 11% of $n$, are above it. The rest are in the tail.

## Where the square root changes

**Energy disorder.** Let $E_D$ have a Gaussian spread of standard deviation $\sigma$. Averaging the Boltzmann factor multiplies $b$ by $e^{\sigma^2/2(kT)^2}$, independent of $N_P$. For $\sigma=0.050$ eV this is 2.86; $N_4$ rises by a factor of 1.63 and its exponent is 0.512, the small excess being depletion.

An exponential spread can do more. Let sites cost $E_0-\delta-\mu$, where $\delta\geq0$ has probability density $e^{-\delta/w}/w$. Then

$$N_D=\frac{N_0}{w}\int_0^\infty\frac{e^{-\delta/w}\,d\delta}{1+e^{(E_0-\delta-\mu)/kT}}.$$

Put $\delta=E_0-\mu+kTt$. If $w>kT$ and $E_0-\mu$ is large enough, the lower limit may be taken to $t=-\infty$:

$$N_D\simeq N_0e^{-(E_0-\mu)/w}\frac{kT}{w}\int_{-\infty}^{\infty}\frac{e^{-tkT/w}}{1+e^{-t}}dt.$$

The integral converges and does not depend on $\mu$, so $N_D\propto e^{\mu/w}=x^m$ with $m=kT/w$. Neglecting $n$, neutrality $a/x\propto x^m$ gives $x\propto N_P^{1/(1+m)}$ and

$$N_4\propto N_P^{m/(1+m)}=N_P^{kT/(kT+w)}.$$

For $w=0.045$ eV the limiting exponent is 0.434. The full solution, with $E_0$ set to keep $N_4$ unchanged at $10^{19}$ cm$^{-3}$, gives 0.446; tail electrons and depletion both push it upward.

**Coulomb correlation.** Opposite charges gather around each ion. In linear screening, the potential at distance $r$ from a charge $e$ is $e\,e^{-r/\lambda}/(4\pi\epsilon r)$, where $\epsilon$ is the permittivity. Subtracting the bare potential and letting $r\to0$ leaves $-e/(4\pi\epsilon\lambda)$ from the cloud. Building up the charge gradually gives half the product of charge and final cloud potential. Two ions therefore gain $e^2/(4\pi\epsilon\lambda)$ together, with

$$\lambda^{-2}=\frac{2N_4e^2}{\epsilon kT},$$

since positive and negative charges each have density $N_4$.

Call the gain divided by $kT$ $\beta$. It multiplies $K$ by $e^\beta$, so $\ln N_4=\tfrac12\ln N_P+\tfrac12\beta+\text{const}$. As $\beta\propto N_4^{1/2}$, we have $d\beta=\tfrac12\beta\,d\ln N_4$, hence $s=\tfrac12+\tfrac14\beta s$ and $s=\tfrac12/(1-\beta/4)$. For relative permittivity 11.7 the self-consistent gain is 0.023 eV: $N_4$ rises by a factor of 1.40 and the exponent, including depletion, becomes 0.61. This is a rough estimate, because $e^2/(4\pi\epsilon kT)=3.6$ nm is not small beside $\lambda$, which is 6.2 nm at the uncorrected $N_4$ and 5.3 nm at the self-consistent one. At $N_P=10^{20}$ cm$^{-3}$ the two lengths are about equal even with the uncorrected $N_4$, and linear screening is no longer justified.

The estimate also leaves out close P$_4^+$–D$^-$ pairs, whose density would grow in proportion to $N_P$ while they are few. With the bulk permittivity, the attraction at the second-neighbour distance of 0.38 nm is 0.32 eV, or 9$kT$. Counted on the neighbour sites of crystalline silicon, pairs from that distance out to 1.8 nm would then be about as numerous as the separate donors at $N_P=10^{19}$ cm$^{-3}$, and nearest neighbours could add many more. The bulk permittivity is not reliable at such short distances, so the model cannot fix their number. Taken at face value, and without the screening gain, the pairs between 0.38 and 1.8 nm would raise the exponent of all P$_4^+$ to about 0.77 at this density. The factor 1.40 and the exponent 0.61 belong to point charges, whose linear cloud still includes opposite charge at short range. If opposite charges are kept at least $R=1.8$ nm apart, linear screening gives the smaller gain $e^2/[4\pi\epsilon(\lambda+R)]$; $N_4$ then rises by a factor of 1.27 and the exponent is 0.56.

**Residual damage.** Fixed, negatively charged defects of density $N_x$ change neutrality to $a/x=(b+c)x+N_x$. Let $x_0$ and $N_{4,0}$ be the values without damage, and $y=x/x_0$. Dividing by $N_{4,0}=a/x_0=(b+c)x_0$ and multiplying by $y$ gives

$$y^2+2ry-1=0,\qquad r=\frac{N_x}{2N_{4,0}},\qquad y=\sqrt{1+r^2}-r.$$

Carriers scale by $y$ and donors by $1/y$. For $N_x=10^{17}$ cm$^{-3}$ the full solution gives factors 0.84 and 1.19. When $r\gg1$, $y\simeq1/(2r)$: $N_4$ approaches $N_x$ and ceases to depend on $N_P$, while $n\simeq ca/N_x$ becomes linear in it. This limit still requires $N_x\ll N_P$.

## Relation to real films

The example is a lightly doped film; contact layers often contain roughly $10^{20}$ cm$^{-3}$ phosphorus or more. A freeze-in temperature near 400 K and a conduction-tail width near 25 meV are rough typical values for device-grade a-Si:H. The two formation energies are model choices, so the calculated yield is not a prediction for a particular film. Real networks break the assumption of a single defect energy: an exponential spread of 45 meV, similar to a typical valence-tail width, moves the exponent from 0.507 to 0.446. Coulomb correlation in linear screening moves it to about 0.56 if opposite charges are kept 1.8 nm apart, and to 0.61 for point charges; close pairs would raise it further. These shifts were calculated separately and need not add. Thermal history matters too: freezing at 420 K instead of 400 K, with energies fixed, multiplies $N_4$ by 1.43. The table holds $T$ fixed, whereas the freeze-in temperature of real films tends to fall as doping rises; a fall of 10 K per decade of $N_P$ would lower the exponent from 0.507 to 0.425. Neutral dangling bonds are negligible here: with the D$^-$/D$^0$ level at $E_-=-0.85$ eV and $\mu=-0.319$ eV at freeze-in, their equilibrium ratio to D$^-$ is $2e^{(E_--\mu)/kT}=4\times10^{-7}$, where the 2 counts the spin states of the unpaired electron.

An implanted profile is not uniform, and damage may remain after annealing. For a uniform layer of thickness $d$ and dose $Q=N_Pd$, the pair law gives a sheet donor density $N_4d=\sqrt{KN_0Qd}$. Doubling the dose at fixed thickness and freeze-in temperature then raises it by $\sqrt2$, provided that $f\ll1$, fixed damage is small and the corrections above are weak. At the density of the example the last condition is not assured: with the close pairs estimated above counted in, the factor would be about 1.7.

## Computed values

```
Freeze-in temperature: 400 K, kT = 0.03447 eV
E_P = 0.44 eV, E_D = 0.10 eV
Silicon sites N_0: 5.0e+22 cm^-3
Phosphorus N_P: 1.0e+19 cm^-3
Film: 100 nm, dose 1.0e+14 cm^-2
Edge density of states: 2.0e+21 cm^-3 eV^-1
Conduction tail width: 0.025 eV
K = 1.571e-07 (dimensionless)
sqrt(K N_0 N_P) = 2.803e+17 cm^-3
Canonical count, N4: 2.764e+17 cm^-3
a = 2.859e+13, b = 2.748e+21, c = 2.509e+20 cm^-3
Closed form N4: 2.928e+17 cm^-3
Closed form n/N4: 8.37 %
Full solution N4: 2.882e+17 cm^-3
Full solution N_D: 2.647e+17 cm^-3
Full solution n: 2.350e+16 cm^-3
Fermi level at freeze-in: -0.3188 eV
N4/N_P = 2.88 %, n/N4 = 8.15 %
n/N_P = 0.235 %
Scan: N_P, N4 (cm^-3), N4/N_P (%), n (cm^-3), exponent of N4
1e+17 2.530e+16 25.30 2.095e+15 0.572
1e+18 8.835e+16 8.83 7.271e+15 0.523
1e+19 2.882e+17 2.88 2.350e+16 0.507
1e+20 9.200e+17 0.92 7.392e+16 0.502
Exponent of n at the example: 0.502
No dangling bonds, N4 = n: 8.243e+16 cm^-3
No dangling bonds, exponent: 0.498
N4 with/without dangling bonds: 3.50
n without/with dangling bonds: 3.51
Closed form of both ratios: 3.46
Gaussian width: 0.050 eV, b times 2.86
Gaussian: N4 times 1.63, exponent 0.512
Exponential width: 0.045 eV
Exponential: exponent 0.446
Exponential, limiting exponent: 0.434
Exponential, width 2kT: exponent 0.340
Relative permittivity: 11.7
Length e^2/(4 pi eps kT): 3.57 nm
Screening length at N4: 6.22 nm
Coulomb gain per pair, self-consistent: 0.0234 eV
Coulomb: N4 times 1.40, exponent 0.612
Fixed damage: 1.0e+17 cm^-3
Damage: N4 times 1.19, n times 0.84
Freeze-in at 420 K: N4 times 1.43
D-/D0 level: -0.85 eV
D0/D- ratio at freeze-in: 4.1e-07
Fermi level at 300 K: -0.2569 eV
Electrons above edge at 300 K: 2.50e+15 cm^-3
Share of n above edge: 10.7 %
```
